# In-plane Zeeman splitting of a pure heavy-hole doublet: a program that tests the result

```python
"""
Result under test: a pure heavy-hole (HH) doublet, J=3/2 and m=+-3/2, has no
Zeeman splitting linear in an in-plane field B under the coupling
2*kappa*mu_B*B.J.  With the light holes (LH, m=+-1/2) higher by Delta, and
b = 2*kappa*mu_B*B, the HH splitting starts as 3*b**3/(2*Delta**2).
q     : strength of the cubic coupling 2*q*mu_B*sum_i B_i*J_i**3
beta  : strength of the HH-LH mixing beta*(Jx**2 - Jy**2)
theta : mixing angle, LH weight = sin(theta)**2
Energies are in meV, lengths in nm, fields in T; hole energy counts upward.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

MEV = 1e-3 * const.e
MU_B = const.physical_constants["Bohr magneton"][0] / MEV
HB2M = const.hbar**2 / (2 * const.m_e) / MEV * 1e18   # meV nm^2


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j,
            np.diag(m) + 0j)


JX, JY, JZ = spin_matrices(1.5)
ONE4 = np.eye(4)

# Rough typical parameters, regime of a compressively strained Ge well
kappa, q_cubic, delta = 3.4, 0.07, 70.0
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7
width, field, density_cm2, temperature = 15.0, 1.0, 1e11, 0.1


def levels(B, phi=0.0, tilt=0.0, q=0.0, beta=0.0, split=delta, kap=kappa):
    """Eigenvalues of the quartet; phi in plane, tilt out of plane (rad)."""
    direction = (np.cos(tilt) * np.cos(phi),
                 np.cos(tilt) * np.sin(phi), np.sin(tilt))
    H = split / 2 * (2.25 * ONE4 - JZ @ JZ) + beta * (JX @ JX - JY @ JY)
    for n, J in zip(direction, (JX, JY, JZ)):
        H = H + 2 * MU_B * B * n * (kap * J + q * J @ J @ J)
    return np.linalg.eigvalsh(H)


def hh_gap(B, **options):
    e = levels(B, **options)
    return e[1] - e[0]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# --- First order: product states of orbital l=1 and spin 1/2
L_ops = [np.kron(a, np.eye(2)) for a in spin_matrices(1)]
S_ops = [np.kron(np.eye(3), a) for a in spin_matrices(0.5)]
J_ops = [a + b for a, b in zip(L_ops, S_ops)]
lower = J_ops[0] - 1j * J_ops[1]
state = np.zeros(6, complex)
state[0] = 1.0
quartet = [state]
for _ in range(3):
    state = lower @ state
    state = state / np.linalg.norm(state)
    quartet.append(state)
Q = np.array(quartet).T
for J6, J4 in zip(J_ops, (JX, JY, JZ)):
    assert np.allclose(Q.conj().T @ J6 @ Q, J4, atol=1e-12)
HH = Q[:, [0, 3]]
largest_inplane = 0.0
for op in L_ops[:2] + S_ops[:2]:
    block = HH.conj().T @ op @ HH
    largest_inplane = max(largest_inplane, np.abs(block).max())
assert largest_inplane < 1e-12
assert np.abs(HH.conj().T @ J_ops[2] @ HH).max() > 1.4

# --- Slopes at small field, from diagonalization
B_small = 1e-3
b_small = 2 * kappa * MU_B * B_small
for phi in (0.0, 0.7, np.pi / 2):
    assert hh_gap(B_small, phi=phi) / b_small < 1e-8
    assert close(hh_gap(B_small, phi=phi, q=q_cubic),
                 3 * q_cubic * MU_B * B_small, 1e-5)
e_small = levels(B_small)
assert close(e_small[3] - e_small[2], 2 * b_small, 1e-5)
assert close(hh_gap(B_small, tilt=0.2), 3 * b_small * np.sin(0.2), 1e-5)
assert close(hh_gap(B_small, split=0.0), b_small, 1e-8)


# --- All orders: closed form against diagonalization, and its series
def closed_roots(b, split):
    return [(split + s * b - np.sqrt((split + s * b)**2 + 3 * b * b)) / 2
            for s in (1, -1)]


for ratio in (0.05, 0.3, 2.0):
    b_test = ratio * delta
    B_test = b_test / (2 * kappa * MU_B)
    expected = np.sort(closed_roots(b_test, delta))
    for phi in (0.0, 0.7):
        assert np.allclose(levels(B_test, phi=phi)[:2], expected, atol=1e-9)
x = sp.symbols("x", positive=True)
root_gap = x - (sp.sqrt((1 + x)**2 + 3 * x**2)
                - sp.sqrt((1 - x)**2 + 3 * x**2)) / 2
series = sp.expand(sp.series(root_gap, x, 0, 6).removeO())
assert sp.simplify(series - (sp.Rational(3, 2) * x**3
                             - sp.Rational(15, 8) * x**5)) == 0

b = 2 * kappa * MU_B * field
gap_iso = hh_gap(field)
gap_cubic_law = 1.5 * b**3 / delta**2
assert close(gap_iso, gap_cubic_law, 1e-3)
shift = levels(field)[:2].mean()
assert close(shift, -0.75 * b**2 / delta, 1e-3)
power = np.log2(hh_gap(2 * field) / gap_iso)
assert abs(power - 3) < 2e-3


# --- LH admixture in the zero-field doublet
def beta_for_weight(weight):
    theta = np.arcsin(np.sqrt(weight))
    return delta * np.tan(2 * theta) / (2 * np.sqrt(3))


def mixing_gap(weight, b_value):
    s, c = np.sqrt(weight), np.sqrt(1 - weight)
    return 2 * b_value * abs(s * (np.sqrt(3) * c - s))


for weight in (0.001, 0.01, 0.1):
    assert close(hh_gap(B_small, beta=beta_for_weight(weight)),
                 mixing_gap(weight, b_small), 1e-4)
gap_mixed = hh_gap(field, beta=beta_for_weight(0.01))
gap_q = hh_gap(field, q=q_cubic)
weight_match = 3 * q_cubic**2 / (16 * kappa**2)
assert close(hh_gap(B_small, beta=beta_for_weight(weight_match)),
             3 * q_cubic * MU_B * B_small, 0.02)
gap_perp = hh_gap(field, tilt=np.pi / 2)
assert close(gap_perp, 6 * kappa * MU_B * field, 1e-9)
tilt_match = np.arcsin(3 * q_cubic * MU_B * field / gap_perp)
assert close(hh_gap(B_small, tilt=tilt_match),
             3 * q_cubic * MU_B * B_small, 1e-3)


# --- Neglected effects: hard-wall Luttinger well with B along x
def well_gap(B, kx=0.0, ky=0.0, orbital=True, size=14):
    nodes, weights = np.polynomial.legendre.leggauss(160)
    z, w = nodes * width / 2, weights * width / 2
    wave = np.arange(1, size + 1)[:, None] * np.pi / width
    f = np.sqrt(2 / width) * np.sin(wave * (z + width / 2))
    df = np.sqrt(2 / width) * wave * np.cos(wave * (z + width / 2))
    one = np.eye(size)
    z1, z2 = (f * w * z) @ f.T, (f * w * z * z) @ f.T
    kz = -0.5j * ((f * w) @ df.T - (df * w) @ f.T)
    zkz = -0.5j * ((f * w * z) @ df.T - (df * w * z) @ f.T)
    kz2 = np.diag(wave[:, 0]**2)
    s = const.e * B / const.hbar * 1e-18 if orbital else 0.0
    Ky = ky * one - s * z1                  # vector potential (0, -B z, 0)
    Ky2 = ky**2 * one - 2 * ky * s * z1 + s**2 * z2
    squares = (kx**2 * one, Ky2, kz2)
    H = (gamma1 + 2.5 * gamma2) * np.kron(sum(squares), ONE4)
    for k2, J in zip(squares, (JX, JY, JZ)):
        H = H - 2 * gamma2 * np.kron(k2, J @ J)
    for kk, A, C in ((kx * Ky, JX, JY), (ky * kz - s * zkz, JY, JZ),
                     (kx * kz, JZ, JX)):
        H = H - 4 * gamma3 * np.kron(kk, (A @ C + C @ A) / 2)
    strain = delta - confinement_split
    local = strain / 2 * (2.25 * ONE4 - JZ @ JZ) + 2 * kappa * MU_B * B * JX
    e = np.linalg.eigvalsh(HB2M * H + np.kron(one, local))
    return e[1] - e[0]


confinement_split = 4 * gamma2 * HB2M * (np.pi / width)**2
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
fermi_energy = HB2M * (gamma1 + gamma2) * k_fermi**2
assert close(well_gap(field, orbital=False), gap_iso, 1e-4)
well_zero = well_gap(field)
well_power = np.log2(well_gap(2 * field) / well_zero)
assert abs(well_power - 3) < 0.02
well_along = well_gap(field, kx=k_fermi)
well_across = well_gap(field, ky=k_fermi)
for wavevector in ({}, {"kx": k_fermi}, {"ky": k_fermi}):
    assert close(well_gap(field, **wavevector),
                 well_gap(field, size=24, **wavevector), 0.02)
for wavevector in ({"kx": k_fermi}, {"ky": k_fermi}):
    assert well_gap(0.0, **wavevector) < 1e-9
    assert close(well_gap(0.2, **wavevector),
                 2 * well_gap(0.1, **wavevector), 0.01)
thermal = const.k * temperature / MEV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Inputs (rough, strained-Ge-well regime)")
show("kappa", kappa)
show("q", q_cubic)
show("HH-LH separation Delta", delta, "meV")
show("Luttinger gamma1", gamma1)
show("Luttinger gamma2", gamma2)
show("Luttinger gamma3", gamma3)
show("well width", width, "nm")
show("field B", field, "T")
show("hole density", density_cm2, "cm^-2")
show("temperature", temperature, "K")
print("Isotropic coupling")
show("mu_B B", MU_B * field * 1e3, "ueV")
show("b = 2 kappa mu_B B", b * 1e3, "ueV")
show("b/Delta", b / delta)
show("HH splitting, B perpendicular to plane", gap_perp * 1e3, "ueV")
show("HH splitting, B in plane, diagonalized", gap_iso * 1e3, "ueV")
show("HH splitting, B in plane, cubic law", gap_cubic_law * 1e3, "ueV")
show("power of B in that splitting", power, digits=5)
show("common HH shift, B in plane", shift * 1e3, "ueV")
show("perpendicular g factor 6 kappa", gap_perp / (MU_B * field))
print("Terms that restore a linear splitting, B in plane")
show("splitting with q term", gap_q * 1e3, "ueV")
show("in-plane g factor 3 q", 3 * q_cubic)
show("splitting at 1% LH weight, q=0", gap_mixed * 1e3, "ueV")
show("mixing beta for 1% LH weight", beta_for_weight(0.01), "meV")
show("LH weight matching the q term", weight_match)
show("field tilt matching the q term", np.degrees(tilt_match), "degree")
print("Neglected effects, hard-wall well, q=0")
show("confinement part of Delta", confinement_split, "meV")
show("strain part of Delta", delta - confinement_split, "meV")
show("splitting at k=0 with orbital field terms", well_zero * 1e3, "ueV")
show("power of B in that splitting", well_power, digits=5)
show("Fermi wavevector estimate", k_fermi, "nm^-1")
show("Fermi energy estimate", fermi_energy, "meV")
show("splitting at Fermi k along B", well_along * 1e3, "ueV")
show("splitting at Fermi k across B", well_across * 1e3, "ueV")
show("thermal energy", thermal * 1e3, "ueV")
print("success")
```

Printed output:

```
Inputs (rough, strained-Ge-well regime)
kappa: 3.4
q: 0.07
HH-LH separation Delta: 70 meV
Luttinger gamma1: 13.4
Luttinger gamma2: 4.2
Luttinger gamma3: 5.7
well width: 15 nm
field B: 1 T
hole density: 1e+11 cm^-2
temperature: 0.1 K
Isotropic coupling
mu_B B: 57.88 ueV
b = 2 kappa mu_B B: 393.6 ueV
b/Delta: 0.005623
HH splitting, B perpendicular to plane: 1181 ueV
HH splitting, B in plane, diagonalized: 0.01867 ueV
HH splitting, B in plane, cubic law: 0.01867 ueV
power of B in that splitting: 2.9998
common HH shift, B in plane: -1.66 ueV
perpendicular g factor 6 kappa: 20.4
Terms that restore a linear splitting, B in plane
splitting with q term: 12.18 ueV
in-plane g factor 3 q: 0.21
splitting at 1% LH weight, q=0: 127.8 ueV
mixing beta for 1% LH weight: 4.103 meV
LH weight matching the q term: 7.948e-05
field tilt matching the q term: 0.5898 degree
Neglected effects, hard-wall well, q=0
confinement part of Delta: 28.08 meV
strain part of Delta: 41.92 meV
splitting at k=0 with orbital field terms: 0.01399 ueV
power of B in that splitting: 2.9936
Fermi wavevector estimate: 0.07927 nm^-1
Fermi energy estimate: 4.213 meV
splitting at Fermi k along B: 25.19 ueV
splitting at Fermi k across B: 22.26 ueV
thermal energy: 8.617 ueV
success
```
